# Why deep defect levels agree between functionals while band edges do not: a numerical check

```python
"""
Result under test: for E_alpha = E_semilocal + alpha*D, D = E_x(Fock) - E_x(semilocal),
a level E(N)-E(N-1) moves with alpha by D(N)-D(N-1). For an extended state this is
the full eigenvalue shift; for a compact state a self-term cancels most of it.
Hence deep defect levels agree on the electrostatic scale while band edges do not.

Part A: 1D supercell, atomic units. Repulsion w(x) = A exp(-kappa |x|), host potential
-V cos(2 pi x/a), defect = Gaussian bump on one site, two electrons per cell.
Exchange only; local exchange is that of the uniform gas with the same w.
Part B: oxygen vacancy in MgO, embedded cluster, PBE and PBE0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf, dft

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10

# ---------------------------------------------------------------- Part A
A, KAPPA, V, CELL, POINTS = 0.4, 0.5, 0.6, 5.0, 10
STEP = CELL / POINTS
DEEP, SHALLOW, BUMP_WIDTH = 0.45, 0.05, 1.0
MIX = 0.25


def local_ex(m):
    """Local exchange energy per length for one spin of density m."""
    k = np.pi * m
    return -A / np.pi**2 * (k * np.arctan(2 * k / KAPPA)
                            - KAPPA / 4 * np.log1p(4 * k**2 / KAPPA**2))


def local_vx(m):
    return -A / np.pi * np.arctan(2 * np.pi * m / KAPPA)


def exchange_gap(P, W):
    """D = Fock exchange minus local exchange for spin density matrices P."""
    return sum(-0.5 * np.sum(W * p * p) - STEP * np.sum(local_ex(np.diag(p) / STEP))
               for p in P)


def solve(cells, bump, alpha, removed=0.0):
    """Self-consistent supercell; 'removed' = fraction of the top down electron taken out."""
    n = cells * POINTS
    x = STEP * np.arange(n)
    G = 2 * np.pi * np.fft.fftfreq(n, STEP)
    idx = (np.arange(n)[:, None] - np.arange(n)) % n
    T = np.fft.ifft(G**2 / 2).real[idx]
    W = np.fft.ifft(2 * A * KAPPA / (KAPPA**2 + G**2)).real[idx] / STEP
    dist = np.minimum(x, n * STEP - x)
    v = -V * np.cos(2 * np.pi * x / CELL) + bump * np.exp(-dist**2 / (2 * BUMP_WIDTH**2))
    h0 = T + np.diag(v)
    occ = np.ones((2, cells))
    occ[1, -1] = 1 - removed
    F = np.array([h0, h0])
    focks, errors = [], []
    for _ in range(150):
        P = []
        for s in range(2):
            C = np.linalg.eigh(F[s])[1][:, :cells]
            P.append((C * occ[s]) @ C.T)
        P = np.array(P)
        dens = np.diag(P[0]) + np.diag(P[1])
        vH = W @ dens
        new = np.array([h0 + np.diag(vH + (1 - alpha) * local_vx(np.diag(p) / STEP))
                        - alpha * W * p for p in P])
        err = new @ P - P @ new
        if np.abs(err).max() < 1e-7:
            break
        focks, errors = (focks + [new])[-8:], (errors + [err])[-8:]
        k = len(focks)
        B = np.zeros((k + 1, k + 1))
        B[:k, :k] = [[np.sum(e * f) for f in errors] for e in errors]
        B[:k, :k] /= np.trace(B[:k, :k])
        B[k, :k] = B[:k, k] = 1
        rhs = np.zeros(k + 1)
        rhs[k] = 1
        c = np.linalg.lstsq(B, rhs, rcond=None)[0][:k]
        F = sum(ci * fi for ci, fi in zip(c, focks))
    else:
        raise RuntimeError('supercell calculation did not converge')
    D = exchange_gap(P, W)
    local = STEP * sum(np.sum(local_ex(np.diag(p) / STEP)) for p in P)
    E = np.sum(h0 * (P[0] + P[1])) + 0.5 * dens @ vH + local + alpha * D
    eps, C = np.linalg.eigh(new[1])
    return dict(E=E, D=D, P=P, W=W, vH=vH, top=eps[cells - 1], next=eps[cells],
                phi=C[:, cells - 1])


def level(cells, bump, alpha):
    full, hole = solve(cells, bump, alpha), solve(cells, bump, alpha, 1.0)
    return full['E'] - hole['E'], full, hole


def split_removal(state):
    """Linear term and self-term of D for frozen removal of the top orbital."""
    P, W, phi = state['P'], state['W'], state['phi']
    d = -W * P[1] - np.diag(local_vx(np.diag(P[1]) / STEP))
    linear = phi @ d @ phi
    total = exchange_gap(P, W) - exchange_gap([P[0], P[1] - np.outer(phi, phi)], W)
    return linear, total - linear


# local exchange formula against the uniform-gas exchange hole
for m in (0.05, 0.3):
    hole_integral = quad(lambda u: np.exp(-KAPPA * u) * (m * np.sinc(m * u))**2,
                         0, 80, limit=400)[0]
    assert abs(-A * hole_integral - local_ex(m)) < 1e-6
    slope = (local_ex(m + 1e-4) - local_ex(m - 1e-4)) / 2e-4
    assert abs(slope - local_vx(m)) < 1e-6

reference = 2 / CELL * 2 * A / KAPPA      # average electrostatic energy of the host
host, deep, shallow = {}, {}, {}
for al in (0.0, MIX):
    host[al] = {M: level(M, 0.0, al) for M in (8, 16)}
    deep[al] = level(16, DEEP, al)
    shallow[al] = level(16, SHALLOW, al)
    # delocalized removal energy tends to the eigenvalue as 1/M
    dev = {M: host[al][M][0] - host[al][M][1]['top'] for M in (8, 16)}
    assert 1.6 < dev[8] / dev[16] < 2.4
    host[al]['dev'] = dev
    # host far from the charged defect keeps the bulk reference
    far = deep[al][2]['vH'][75:85].mean()
    assert abs(far - reference) < 1e-3
    assert abs(level(12, DEEP, al)[0] - deep[al][0]) < 1e-3

vbm = {al: host[al][16][1]['top'] for al in host}
cbm = {al: host[al][16][1]['next'] for al in host}
d_vbm, d_cbm = vbm[MIX] - vbm[0.0], cbm[MIX] - cbm[0.0]
d_deep = deep[MIX][0] - deep[0.0][0]
d_shallow = shallow[MIX][0] - shallow[0.0][0]
assert d_vbm < 0 < d_cbm
assert abs(d_deep) < 0.5 * abs(d_vbm)
assert abs(d_shallow) > abs(d_deep)
for al in (0.0, MIX):
    assert vbm[al] < deep[al][0] < cbm[al]

# mixing derivative against finite differences, full relaxation
mid, delta = 0.12, 0.02
_, full_mid, hole_mid = level(12, DEEP, mid)
slope_D = full_mid['D'] - hole_mid['D']
slope_fd = (level(12, DEEP, mid + delta)[0] - level(12, DEEP, mid - delta)[0]) / (2 * delta)
assert abs(slope_D - slope_fd) < 5e-5

# Janak integral over the occupation of the defect state
nodes, weights = np.polynomial.legendre.leggauss(8)
filling = (nodes + 1) / 2
curve = {al: np.array([solve(12, DEEP, al, 1 - f)['top'] for f in filling])
         for al in (0.0, MIX)}
janak = {al: weights @ curve[al] / 2 for al in curve}
for al in curve:
    assert abs(janak[al] - level(12, DEEP, al)[0]) < 2e-4
shift_curve = curve[MIX] - curve[0.0]
shift_full = deep[MIX][1]['top'] - deep[0.0][1]['top']
shift_empty = deep[MIX][2]['top'] - deep[0.0][2]['top']
assert shift_curve.max() > 0 > shift_full

# linear term and self-term, compact against extended
lin_deep, self_deep = split_removal(deep[0.0][1])
lin_b8, self_b8 = split_removal(host[0.0][8][1])
lin_b16, self_b16 = split_removal(host[0.0][16][1])
assert abs(lin_deep + self_deep) < 0.5 * abs(lin_deep)
assert abs(self_b16) < 0.3 * abs(lin_b16)
assert 1.6 < self_b8 / self_b16 < 2.4


def extent(state):
    return STEP * BOHR / np.sum(state['phi']**4)


print(f'A inputs: A={A} Ha, kappa={KAPPA}/bohr, V={V} Ha, a={CELL} bohr, grid {STEP} bohr')
print(f'A bumps: deep {DEEP} Ha, shallow {SHALLOW} Ha, width {BUMP_WIDTH} bohr; mixing {MIX}')
print('A energies below from average electrostatic potential, 16 cells')
for al in (0.0, MIX):
    print(f'A alpha={al:.2f}: VBM {(vbm[al]-reference)*HA:.3f}, CBM {(cbm[al]-reference)*HA:.3f}, '
          f'gap {(cbm[al]-vbm[al])*HA:.3f} eV')
    print(f'A alpha={al:.2f}: deep level {(deep[al][0]-reference)*HA:.3f} eV, '
          f'above own VBM {(deep[al][0]-vbm[al])*HA:.3f} eV')
    print(f'A alpha={al:.2f}: removal energy minus VBM eigenvalue, 8 and 16 cells: '
          f'{host[al]["dev"][8]*HA:.4f}, {host[al]["dev"][16]*HA:.4f} eV')
    print(f'A alpha={al:.2f}: extent of deep orbital, filled and empty: '
          f'{extent(deep[al][1]):.2f}, {extent(deep[al][2]):.2f} angstrom')
print(f'A shifts alpha 0 to {MIX}: VBM {d_vbm*HA:.3f}, CBM {d_cbm*HA:.3f} eV')
print(f'A shifts alpha 0 to {MIX}: deep {d_deep*HA:.3f}, shallow {d_shallow*HA:.3f} eV')
print(f'A extent of shallow orbital (alpha 0, filled): {extent(shallow[0.0][1]):.2f} angstrom')
print(f'A d(level)/d(alpha) at {mid}: from D {slope_D*HA:.4f}, finite difference {slope_fd*HA:.4f} eV')
print(f'A deep eigenvalue shift: empty {shift_empty*HA:.3f}, filled {shift_full*HA:.3f} eV')
for f, s in zip(filling[1::2], shift_curve[1::2]):
    print(f'A deep eigenvalue shift at filling {f:.3f}: {s*HA:.3f} eV')
print(f'A integral of that shift over filling (12 cells): {(janak[MIX]-janak[0.0])*HA:.3f} eV')
print(f'A frozen removal, deep: linear {lin_deep*HA:.3f}, self-term {self_deep*HA:.3f} eV')
print(f'A frozen removal, VBM 8 cells: linear {lin_b8*HA:.3f}, self-term {self_b8*HA:.3f} eV')
print(f'A frozen removal, VBM 16 cells: linear {lin_b16*HA:.3f}, self-term {self_b16*HA:.3f} eV')

# ---------------------------------------------------------------- Part B
LATTICE = 4.21                 # rough lattice constant of MgO, angstrom
BOND = LATTICE / 2


def ion_block(half):
    """Cubic block of ions +-2 with fractional surface charges; central O site left out."""
    r = np.arange(-half, half + 1)
    ijk = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
    ijk = ijk[np.any(ijk != 0, axis=1)]
    q = np.where(ijk.sum(axis=1) % 2 == 0, -2.0, 2.0)
    q *= 0.5 ** np.sum(np.abs(ijk) == half, axis=1)
    return ijk, q


def site_potential(half):
    ijk, q = ion_block(half)
    return np.sum(q / np.linalg.norm(ijk, axis=1)) / (BOND / BOHR)


madelung = site_potential(4)
assert abs(madelung - site_potential(8)) * HA < 0.05

axes = np.vstack([np.eye(3), -np.eye(3)]) * BOND
atoms = [('O', (0.0, 0.0, 0.0))] + [('Mg', tuple(r)) for r in axes]


def molecule(electrons):
    return gto.M(atom=atoms, basis={'O': 'aug-cc-pvdz', 'Mg': 'lanl2dz'},
                 ecp={'Mg': 'lanl2dz'}, charge=20 - electrons, spin=electrons % 2, verbose=0)


mols = {n: molecule(n) for n in (1, 2, 10)}
assert all(mols[n].nelectron == n for n in mols)
ijk, q = ion_block(4)
outer = np.sum(ijk**2, axis=1) > 1       # the six nearest Mg are in the cluster
grid_points = np.ascontiguousarray(ijk[outer] * BOND / BOHR)
lattice_term = np.einsum('g,gij->ij', q[outer], mols[10].intor('int1e_grids', grids=grid_points))
with mols[10].with_rinv_origin((0.0, 0.0, 0.0)):
    centre = mols[10].intor('int1e_rinv')
overlap = mols[10].intor('int1e_ovlp')
r_squared = mols[10].intor('int1e_r2')
h_host = scf.hf.get_hcore(mols[10]) - lattice_term
h_vacancy = h_host + 8 * centre          # takes the oxygen nucleus away


def run(electrons, h, guess_h, xc, dm=None):
    mol = mols[electrons]
    if dm is None:
        C = eigh(guess_h, overlap)[1][:, :(electrons + 1) // 2]
        dm = C @ C.T
        dm = np.array([dm, 0 * dm]) if electrons % 2 else 2 * dm
    mf = dft.UKS(mol) if electrons % 2 else dft.RKS(mol)
    mf.xc = xc
    mf.get_hcore = lambda *args: h
    mf.grids.atom_grid = {'O': (50, 194), 'Mg': (30, 86)}
    mf.conv_tol = 1e-8
    mf.max_cycle = 100
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf, mf.e_tot - mol.energy_nuc(), mf.make_rdm1()


results, dms = {}, {1: None, 2: None, 10: None}
for xc in ('pbe', 'pbe0'):
    _, e1, dms[1] = run(1, h_vacancy, h_vacancy, xc, dms[1])
    _, e2, dms[2] = run(2, h_vacancy, h_vacancy, xc, dms[2])
    mf, _, dms[10] = run(10, h_host, h_host + 3 * centre, xc, dms[10])
    results[xc] = dict(l1=e1, l2=e2 - e1, v=mf.mo_energy[4], c=mf.mo_energy[5],
                       r2=np.sum(dms[10] * r_squared))

volume = (LATTICE / BOHR)**3 / 4
align = 2 * np.pi / (3 * volume) * (results['pbe0']['r2'] - results['pbe']['r2'])
shift = {k: results['pbe0'][k] - results['pbe'][k] + align for k in ('l1', 'l2', 'v', 'c')}
assert shift['v'] < 0 and shift['c'] > shift['v']
assert max(abs(shift['l1']), abs(shift['l2'])) < 0.4 * abs(shift['v'])

print(f'B MgO: lattice constant {LATTICE} angstrom (rough), Mg-O {BOND:.3f} angstrom')
print(f'B Madelung potential at the O site: {madelung*HA:.2f} V')
for xc, r in results.items():
    print(f'B {xc}, embedding zero: (2+/+) {r["l1"]*HA:.3f}, (+/0) {r["l2"]*HA:.3f} eV')
    print(f'B {xc}, embedding zero: O 2p eigenvalue {r["v"]*HA:.3f}, lowest empty {r["c"]*HA:.3f} eV')
    print(f'B {xc}, from own O 2p eigenvalue: (2+/+) {(r["l1"]-r["v"])*HA:.3f}, '
          f'(+/0) {(r["l2"]-r["v"])*HA:.3f} eV')
    print(f'B {xc}: host <r^2> {r["r2"]*BOHR**2:.4f} angstrom^2')
print(f'B reference correction from host density spread, PBE to PBE0: {align*HA:.3f} eV')
print(f'B shifts from average potential: (2+/+) {shift["l1"]*HA:.3f}, (+/0) {shift["l2"]*HA:.3f} eV')
print(f'B shifts from average potential: O 2p {shift["v"]*HA:.3f}, lowest empty {shift["c"]*HA:.3f} eV')

# sizes of neglected effects for one unit of charge in a cavity of radius BOND
EPS_FAST, EPS_STATIC, TEMPERATURE = 3.0, 9.8, 300.0
born = HA * BOHR / (2 * BOND)
polar = born * (1 - 1 / EPS_FAST)
ionic = born * (1 / EPS_FAST - 1 / EPS_STATIC)
polar_change = born * (1 / (0.95 * EPS_FAST) - 1 / EPS_FAST)
print(f'B rough dielectric constants: fast {EPS_FAST}, static {EPS_STATIC}')
print(f'B neglected: electronic polarization {polar:.2f} eV, ionic relaxation {ionic:.2f} eV')
print(f'B neglected: 5% functional change of fast dielectric constant {polar_change:.3f} eV')
print(f'B neglected: 1% lattice mismatch, Madelung part {0.01*madelung*HA:.2f} eV')
print(f'B neglected: thermal energy at {TEMPERATURE:.0f} K {sc.k*TEMPERATURE/sc.e:.4f} eV')
print('every check passed')
```

Output:

```
A inputs: A=0.4 Ha, kappa=0.5/bohr, V=0.6 Ha, a=5.0 bohr, grid 0.5 bohr
A bumps: deep 0.45 Ha, shallow 0.05 Ha, width 1.0 bohr; mixing 0.25
A energies below from average electrostatic potential, 16 cells
A alpha=0.00: VBM -6.800, CBM 8.170, gap 14.970 eV
A alpha=0.00: deep level -0.933 eV, above own VBM 5.867 eV
A alpha=0.00: removal energy minus VBM eigenvalue, 8 and 16 cells: -0.5447, -0.2734 eV
A alpha=0.00: extent of deep orbital, filled and empty: 1.90, 1.89 angstrom
A alpha=0.25: VBM -7.473, CBM 8.544, gap 16.017 eV
A alpha=0.25: deep level -0.999 eV, above own VBM 6.473 eV
A alpha=0.25: removal energy minus VBM eigenvalue, 8 and 16 cells: -0.4091, -0.2053 eV
A alpha=0.25: extent of deep orbital, filled and empty: 1.89, 1.88 angstrom
A shifts alpha 0 to 0.25: VBM -0.673, CBM 0.375 eV
A shifts alpha 0 to 0.25: deep -0.066, shallow -0.589 eV
A extent of shallow orbital (alpha 0, filled): 2.13 angstrom
A d(level)/d(alpha) at 0.12: from D -0.2647, finite difference -0.2647 eV
A deep eigenvalue shift: empty 0.018, filled -0.581 eV
A deep eigenvalue shift at filling 0.102: 0.148 eV
A deep eigenvalue shift at filling 0.408: 0.107 eV
A deep eigenvalue shift at filling 0.763: -0.279 eV
A deep eigenvalue shift at filling 0.980: -0.556 eV
A integral of that shift over filling (12 cells): -0.066 eV
A frozen removal, deep: linear -2.401, self-term 2.113 eV
A frozen removal, VBM 8 cells: linear -2.702, self-term 0.549 eV
A frozen removal, VBM 16 cells: linear -2.702, self-term 0.276 eV
B MgO: lattice constant 4.21 angstrom (rough), Mg-O 2.105 angstrom
B Madelung potential at the O site: 23.91 V
B pbe, embedding zero: (2+/+) -15.699, (+/0) -6.159 eV
B pbe, embedding zero: O 2p eigenvalue -5.651, lowest empty 0.776 eV
B pbe, from own O 2p eigenvalue: (2+/+) -10.048, (+/0) -0.508 eV
B pbe: host <r^2> 6.0958 angstrom^2
B pbe0, embedding zero: (2+/+) -15.745, (+/0) -6.192 eV
B pbe0, embedding zero: O 2p eigenvalue -7.383, lowest empty 0.885 eV
B pbe0, from own O 2p eigenvalue: (2+/+) -8.362, (+/0) 1.191 eV
B pbe0: host <r^2> 5.9954 angstrom^2
B reference correction from host density spread, PBE to PBE0: -0.162 eV
B shifts from average potential: (2+/+) -0.209, (+/0) -0.196 eV
B shifts from average potential: O 2p -1.894, lowest empty -0.054 eV
B rough dielectric constants: fast 3.0, static 9.8
B neglected: electronic polarization 2.28 eV, ionic relaxation 0.79 eV
B neglected: 5% functional change of fast dielectric constant 0.060 eV
B neglected: 1% lattice mismatch, Madelung part 0.24 eV
B neglected: thermal energy at 300 K 0.0259 eV
every check passed
```
